# Why a Hafnium Bader Charge Below +4 Leaves Hf(IV) Intact: a program that tests the result

```python
"""Bader charge versus oxidation state of Hf in HfO2.

Result under test: six electron pairs, each in the lower level of an O/Hf
two-orbital problem (splitting delta, coupling t), give a Hf charge
q = 4 - 12 w, w = (1 - delta/sqrt(delta^2 + 4 t^2))/2, which need not be an integer,
while majority assignment of whole pairs gives +4 for every delta > 0.
The integer is also the charge carried when the Hf sublattice of an insulating
chain moves by one period. A molecular HfO2 density is partitioned into Bader
basins and its localized pairs are counted. Charges are in units of e.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, dft, lib

lib.num_threads(1)
rng = np.random.default_rng(7)


# ---------- two-orbital model ----------
def hf_weight(delta, t):
    return 0.5 * (1 - delta / np.sqrt(delta**2 + 4 * t**2))


def diagonalize(coupling, delta, hf_shift=None):
    """Hf weight of each level of six O and six Hf orbitals."""
    shift = np.zeros(6) if hf_shift is None else np.asarray(hf_shift)
    h = np.zeros((12, 12))
    h[:6, :6] = -delta / 2 * np.eye(6)
    h[6:, 6:] = np.diag(delta / 2 + shift)
    h[:6, 6:] = coupling
    h[6:, :6] = coupling.T
    vec = np.linalg.eigh(h)[1]
    return (vec[6:]**2).sum(axis=0)


delta, t = 6.0, 2.5
w = hf_weight(delta, t)
q_model = 4 - 12 * w
levels = diagonalize(t * np.eye(6), delta)
assert abs(4 - 2 * levels[:6].sum() - q_model) < 1e-10
assert np.all(levels[:6] < 0.5)

random_coupling = rng.normal(size=(6, 6))
singular = np.linalg.svd(random_coupling, compute_uv=False)
population = 2 * diagonalize(random_coupling, delta)[:6].sum()
assert abs(population - 2 * hf_weight(delta, singular).sum()) < 1e-10

# Hf(III) centre with the same charge as the Hf(IV) centre
w3 = (3 - q_model) / 11
t3 = delta * np.sqrt(w3 * (1 - w3)) / (1 - 2 * w3)
levels3 = diagonalize(t3 * np.eye(6), delta)
q_three = 4 - 2 * levels3[:6].sum() - levels3[6]
assert abs(q_three - q_model) < 1e-9

print(f"Model: delta = {delta:.1f} eV, t = {t:.1f} eV")
print(f"Level separation of a pair = {np.sqrt(delta**2+4*t**2):.3f} eV")
print(f"Hf weight of a pair w = {w:.4f}")
print(f"Model Hf charge q = {q_model:.3f} e")
for trial in (1.0, 3.0, 6.0, 12.0, 24.0):
    lev = diagonalize(t * np.eye(6), trial)[:6]
    count = 4 - 2 * np.sum(lev > 0.5)
    assert count == 4
    print(f"  delta {trial:4.1f} eV: q = {4-2*lev.sum():6.3f} e, "
          f"pair count = {count:+d}")
print(f"Hf(III) with equal charge: w = {w3:.4f}, t = {t3:.3f} eV, "
      f"q = {q_three:.3f} e")

# ---------- transport in a periodic chain ----------
bond = 0.21
period = 2 * bond
t_chain = t / np.sqrt(2)


def hopping(d, t_mid):
    """Odd p-d coupling; logarithmic slope -3.5 at the bond length."""
    s = d / bond
    return t_mid * s * np.exp(2.25 * (1 - s**2))


def pair_centre(x, splitting, t_mid, nk=240):
    k = 2 * np.pi * np.arange(nk) / (nk * period)
    d = x + period * np.arange(-4, 5)
    tk = (hopping(d, t_mid)[:, None] * np.exp(1j * np.outer(d, k))).sum(0)
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = -splitting / 2, splitting / 2
    h[:, 0, 1], h[:, 1, 0] = tk, tk.conj()
    energy, vec = np.linalg.eigh(h)
    u = vec[:, :, 0]
    following = np.roll(u, -1, axis=0)
    following[-1] = u[0] * np.array([1, np.exp(-2j * np.pi * x / period)])
    loop = np.prod((u.conj() * following).sum(axis=1))
    centre = -period * np.angle(loop) / (2 * np.pi)
    gap = (energy[:, 1] - energy[:, 0]).min()
    return centre, gap, np.mean(abs(u[:, 1])**2)


def cycle(splitting):
    path = [pair_centre(x, splitting, t_chain)
            for x in np.linspace(0, period, 241)]
    phase = np.unwrap([2 * np.pi * p[0] / period for p in path])
    return (phase[-1] - phase[0]) / (2 * np.pi), min(p[1] for p in path)


x_test, t_small = 0.6 * period, 0.05
d_test = x_test + period * np.arange(-4, 5)
series = np.sum((hopping(d_test, t_small) / delta)**2 * d_test)
centre_small = pair_centre(x_test, delta, t_small)[0]
assert abs(centre_small / series - 1) < 0.02

shift_o, gap_o = cycle(delta)
shift_hf, gap_hf = cycle(-delta)
assert abs(shift_o) < 1e-6 and abs(shift_hf - 1) < 1e-6
assert min(gap_o, gap_hf) > 1.0
step_x = 1e-4
slope = (pair_centre(bond + step_x, delta, t_chain)[0]
         - pair_centre(bond - step_x, delta, t_chain)[0]) / (2 * step_x)
print(f"Chain: period = {period:.2f} nm, bond = {bond:.2f} nm, "
      f"hopping = {t_chain:.3f} eV")
print(f"Smallest gap on the cycle = {gap_o:.3f} eV")
print(f"Mean Hf weight at midpoint = "
      f"{pair_centre(bond, delta, t_chain)[2]:.4f}")
print(f"Pair shift per cycle, O level lower = {abs(shift_o):.4f} periods")
print(f"Pair shift per cycle, Hf level lower = {shift_hf:.4f} periods")
print(f"Transported Hf charge, O lower = {4-12*shift_o:.3f} e")
print(f"Transported Hf charge, Hf lower = {4-12*shift_hf:.3f} e")
print(f"Midpoint slope dX/dx = {slope:.3f}; "
      f"dynamical charge added per pair = {-2*slope:.3f} e")

# ---------- effects neglected by the model ----------
split = [-1.5, -1.5, 1.0, 1.0, 1.0, 4.0]
q_split = 4 - 2 * diagonalize(t * np.eye(6), delta, split)[:6].sum()
vibration = 0.007
dt = 3.5 * t * vibration / bond
q_short = 4 - 12 * hf_weight(delta, t + dt)
q_long = 4 - 12 * hf_weight(delta, t - dt)
field = 2.0
drop = field * 1e8 * bond * 1e-9
q_field = 4 - 12 * hf_weight(delta + drop, t)
temperature = 400.0
kt = const.k * temperature / const.e
print("Hf level shifts used (eV): " + ", ".join(f"{s:+.1f}" for s in split))
print(f"q with these level shifts = {q_split:.3f} e")
print(f"q for bond shorter/longer by {vibration:.3f} nm = "
      f"{q_short:.3f} / {q_long:.3f} e")
print(f"Field {field:.1f} MV/cm: drop per bond = {drop:.4f} eV, "
      f"q change = {q_field-q_model:+.4f} e")
print(f"Thermal factor exp(-delta/2kT) at {temperature:.0f} K = "
      f"{np.exp(-delta/(2*kt)):.1e}")

# ---------- molecular HfO2: density and Bader basins ----------
length, angle = 1.78, 108.0
half = np.radians(angle / 2)
ox, oz = length * np.sin(half), length * np.cos(half)
mol = gto.M(atom=[["Hf", (0, 0, 0)], ["O", (ox, 0, oz)],
                  ["O", (-ox, 0, oz)]],
            basis="def2-svp", ecp={"Hf": "def2-svp"}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "pbe"
mf.grids.level = 2
mf.kernel()
assert mf.converged and mol.nelectron == 28
orbitals = mf.mo_coeff[:, mf.mo_occ > 0]
nuclei = mol.atom_coords()
core_charge = mol.atom_charges()
capture = np.array([1.3, 0.9, 0.9])


def density_gradient(points):
    ao = dft.numint.eval_ao(mol, points, deriv=1)
    psi = ao[0] @ orbitals
    grad = np.stack([4 * np.sum(psi * (ao[i] @ orbitals), axis=1)
                     for i in (1, 2, 3)], axis=1)
    return 2 * np.sum(psi**2, axis=1), grad


def bader(radial, angular, step):
    """Follow the density gradient uphill from every quadrature point."""
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = {"Hf": (radial, angular), "O": (radial, angular)}
    grid.prune = None
    grid.build()
    rho = density_gradient(grid.coords)[0]
    keep = rho > 3e-6
    start, weight, rho = grid.coords[keep], grid.weights[keep], rho[keep]
    position = start.copy()
    label = -np.ones(len(rho), int)
    active = np.arange(len(rho))
    for _ in range(200):
        distance = np.linalg.norm(position[active, None] - nuclei, axis=2)
        inside = distance < capture
        found = inside.any(axis=1)
        label[active[found]] = inside[found].argmax(axis=1)
        active = active[~found]
        if len(active) == 0:
            break
        g = density_gradient(position[active])[1]
        norm = np.linalg.norm(g, axis=1, keepdims=True)
        position[active] += step * g / np.maximum(norm, 1e-30)
    electrons = np.array([np.sum((weight * rho)[label == a])
                          for a in range(3)])
    return start, weight, label, electrons


# the capture spheres must lie on their own sides of the density minimum
bond_au = np.linalg.norm(nuclei[1])
line = np.linspace(0.9, bond_au - 0.5, 400)
rho_line = density_gradient(line[:, None] * nuclei[1] / bond_au)[0]
r_min = line[rho_line.argmin()]
assert capture[0] < r_min < bond_au - capture[1]

points, weights, basin, electrons = bader(50, 302, 0.12)
coarse = bader(50, 194, 0.20)[3]
q_bader = core_charge - electrons
assert abs(electrons.sum() - mol.nelectron) < 0.02
assert abs(electrons[0] - coarse[0]) < 0.06
assert q_bader[0] < 3.5

overlap = mol.intor("int1e_ovlp")
dm = 2 * orbitals @ orbitals.T
first, last = mol.aoslice_by_atom()[0, 2:4]
hf_ao = slice(first, last)
q_mulliken = core_charge[0] - np.diag(dm @ overlap)[hf_ao].sum()
val, vec = np.linalg.eigh(overlap)
root = (vec * np.sqrt(val)) @ vec.T
q_lowdin = core_charge[0] - np.diag(root @ dm @ root)[hf_ao].sum()


# ---------- localized pairs and their assignment ----------
def boys(coeff):
    """Maximize the sum of squared orbital centres by pair rotations."""
    n = coeff.shape[1]
    c = coeff @ np.linalg.qr(rng.normal(size=(n, n)))[0]
    r = np.einsum("pi,xpq,qj->xij", c, mol.intor("int1e_r"), c)
    old = -1.0
    for _ in range(500):
        for i in range(n):
            for j in range(i):
                d = r[:, i, i] - r[:, j, j]
                m = r[:, i, j]
                a = 0.25 * np.arctan2(d @ m, d @ d / 4 - m @ m)
                rot = np.array([[np.cos(a), -np.sin(a)],
                                [np.sin(a), np.cos(a)]])
                c[:, [i, j]] = c[:, [i, j]] @ rot
                r[:, :, [i, j]] = r[:, :, [i, j]] @ rot
                r[:, [i, j], :] = np.einsum("ab,xak->xbk", rot,
                                            r[:, [i, j], :])
        value = np.sum(np.einsum("xii->xi", r)**2)
        if abs(value - old) < 1e-10:
            break
        old = value
    return c, np.einsum("xii->ix", r)


local, centres = boys(orbitals)
ao = dft.numint.eval_ao(mol, points)
psi = ao @ local
fractions = np.array([(weights[basin == a, None]
                       * psi[basin == a]**2).sum(axis=0)
                      for a in range(3)])
owner = fractions.argmax(axis=0)
nearest = np.linalg.norm(centres[:, None] - nuclei, axis=2).argmin(axis=1)
pairs = np.bincount(owner, minlength=3)
oxidation = core_charge - 2 * pairs
assert np.array_equal(owner, nearest)
assert np.all(fractions.max(axis=0) > 0.5)
assert list(oxidation) == [4, -2, -2]

on_o = owner != 0
in_hf = basin == 0
gained = 2 * fractions[0, on_o].sum()
leaked = 2 * (1 - fractions[0, ~on_o]).sum()
part_hf = ao[in_hf][:, hf_ao] @ local[hf_ao][:, on_o]
part_o = psi[in_hf][:, on_o] - part_hf
w_in = weights[in_hf, None]
tail = 2 * np.sum(w_in * part_o**2)
mixing = 2 * np.sum(w_in * part_hf**2)
interference = 4 * np.sum(w_in * part_o * part_hf)

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
print(f"Molecule: Hf-O = {length/10:.3f} nm, angle = {angle:.0f} deg, "
      f"PBE/def2-SVP")
print(f"Electrons treated = {mol.nelectron}, integrated = "
      f"{electrons.sum():.3f}")
print(f"Density minimum on bond, from Hf = {r_min*bohr_nm:.4f} nm")
print(f"Bader charges Hf, O, O = {q_bader[0]:.2f}, {q_bader[1]:.2f}, "
      f"{q_bader[2]:.2f} e")
print(f"Hf Bader charge on coarser grid = {core_charge[0]-coarse[0]:.2f} e")
print(f"Hf Mulliken charge = {q_mulliken:.2f} e")
print(f"Hf Lowdin charge = {q_lowdin:.2f} e")
print(f"Localized pairs owned by Hf, O, O = {pairs[0]}, {pairs[1]}, "
      f"{pairs[2]}")
print(f"Oxidation states Hf, O, O = {oxidation[0]:+d}, {oxidation[1]:+d}, "
      f"{oxidation[2]:+d}")
print(f"Largest Hf-basin fraction of an O-owned pair = "
      f"{fractions[0, on_o].max():.3f}")
print(f"O-owned electrons in Hf basin = {gained:.3f}")
print(f"Hf-owned electrons outside Hf basin = {leaked:.3f}")
print(f"O-owned in Hf basin, O-orbital tail part = {tail:.3f} electrons")
print(f"O-owned in Hf basin, Hf-orbital part = {mixing:.3f} electrons")
print(f"O-owned in Hf basin, interference part = {interference:.3f} electrons")
print("checks complete")
```

Printed output:

```
Model: delta = 6.0 eV, t = 2.5 eV
Level separation of a pair = 7.810 eV
Hf weight of a pair w = 0.1159
Model Hf charge q = 2.609 e
  delta  1.0 eV: q = -0.823 e, pair count = +4
  delta  3.0 eV: q =  1.087 e, pair count = +4
  delta  6.0 eV: q =  2.609 e, pair count = +4
  delta 12.0 eV: q =  3.538 e, pair count = +4
  delta 24.0 eV: q =  3.874 e, pair count = +4
Hf(III) with equal charge: w = 0.0355, t = 1.195 eV, q = 2.609 e
Chain: period = 0.42 nm, bond = 0.21 nm, hopping = 1.768 eV
Smallest gap on the cycle = 6.000 eV
Mean Hf weight at midpoint = 0.1025
Pair shift per cycle, O level lower = 0.0000 periods
Pair shift per cycle, Hf level lower = 1.0000 periods
Transported Hf charge, O lower = 4.000 e
Transported Hf charge, Hf lower = -8.000 e
Midpoint slope dX/dx = -0.759; dynamical charge added per pair = 1.519 e
Hf level shifts used (eV): -1.5, -1.5, +1.0, +1.0, +1.0, +4.0
q with these level shifts = 2.674 e
q for bond shorter/longer by 0.007 nm = 2.392 / 2.832 e
Field 2.0 MV/cm: drop per bond = 0.0420 eV, q change = +0.0131 e
Thermal factor exp(-delta/2kT) at 400 K = 1.6e-38
Molecule: Hf-O = 0.178 nm, angle = 108 deg, PBE/def2-SVP
Electrons treated = 28, integrated = 27.997
Density minimum on bond, from Hf = 0.0935 nm
Bader charges Hf, O, O = 2.06, -1.03, -1.03 e
Hf Bader charge on coarser grid = 2.09 e
Hf Mulliken charge = 0.69 e
Hf Lowdin charge = 0.34 e
Localized pairs owned by Hf, O, O = 4, 5, 5
Oxidation states Hf, O, O = +4, -2, -2
Largest Hf-basin fraction of an O-owned pair = 0.198
O-owned electrons in Hf basin = 2.149
Hf-owned electrons outside Hf basin = 0.207
O-owned in Hf basin, O-orbital tail part = 0.188 electrons
O-owned in Hf basin, Hf-orbital part = 1.458 electrons
O-owned in Hf basin, interference part = 0.504 electrons
checks complete
```
